# Surface energy from a Hamaker constant: alkanes and why water fails: test program

```python
"""Surface energy from a Hamaker constant, and why water is underestimated.

Result under test: gamma = A / (24 pi D0^2), where
  A     Hamaker constant of the liquid across vacuum (J)
  D0    empirical cutoff gap between two flat liquid faces (m)
  gamma surface energy, half the work of separating the faces (J/m^2)
The far-field constant A is computed for an alkane and for water from a
one-oscillator dielectric model (index n, absorption frequency nu_e).
Contact energies of molecular pairs then show which forces A leaves out.
Rough material data are inputs for comparison, not results.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import zeta
from pyscf import gto, scf, mp

pi = np.pi
kB, h, hbar, NA = const.k, const.h, const.hbar, const.N_A
temperature = 293.0
kT = kB * temperature
A_given = 5e-20
D0 = 0.165e-9
n_alkane, n_water, eps_water = 1.41, 1.33, 80.0
nu_e = 3e15
omega_e = 2 * pi * nu_e
gamma_alkane_rough, gamma_water_rough = 0.024, 0.072


def surface_energy(A, cutoff):
    return A / (24 * pi * cutoff**2)


# Pair summation over two half-spaces, with C = rho = D = 1.
# Maps: z = 1/t, depth = z/s, radius = depth*tan(theta).
x, w = np.polynomial.legendre.leggauss(32)
x, w = (x + 1) / 2, w / 2
t, s, q = np.meshgrid(x, x, x, indexing="ij")
weights = w[:, None, None] * w[None, :, None] * w[None, None, :]
theta = q * pi / 2
z = 1 / t
depth = z / s
radius = depth * np.tan(theta)
jacobian = (1 / t**2) * (z / s**2) * (depth / np.cos(theta)**2) * pi / 2
pair_sum = np.sum(weights * jacobian * 2 * pi * radius
                  / (radius**2 + depth**2)**3)
A_reduced = pi**2
assert abs(pair_sum / (A_reduced / (12 * pi)) - 1) < 1e-8
# Surface energy is half of the separation work, here from the direct sum.
gamma_direct = 0.5 * pair_sum * (A_given / A_reduced) / D0**2
gamma_alkane = surface_energy(A_given, D0)
assert abs(gamma_direct / gamma_alkane - 1) < 1e-8

# Cleavage of a close-packed crystal, particle diameter = 1.
layer_gap = np.sqrt(2 / 3)
ij = np.arange(-80, 81)
ii, jj = np.meshgrid(ij, ij)


def explicit_layer(height, layer):
    shift = layer % 3
    px = ii + jj / 2 + shift / 2
    py = jj * np.sqrt(3) / 2 + shift / (2 * np.sqrt(3))
    return np.sum(1 / (px**2 + py**2 + height**2)**3)


def smooth_layer(height):
    return pi / (np.sqrt(3) * height**4)


assert abs(explicit_layer(5 * layer_gap, 5)
           / smooth_layer(5 * layer_gap) - 1) < 1e-3
layers = np.arange(6, 20001)
broken_sum = sum(m * explicit_layer(m * layer_gap, m) for m in range(1, 6))
broken_sum += np.sum(layers * smooth_layer(layers * layer_gap))
# At a wide gap the crystal must reproduce the continuum law.
wide = 10.0
all_layers = np.arange(1, 20001)
lattice_work = np.sum(all_layers * smooth_layer(
    all_layers * layer_gap + wide)) / (np.sqrt(3) / 2)
continuum_work = (pi**2 * 2) / (12 * pi * wide**2)
assert abs(lattice_work / continuum_work - 1) < 0.01


def cutoff_ratio(S):
    return np.sqrt(np.sqrt(3) * pi / (12 * S))


# Check the ratio against the cleavage work itself (C = 1, density sqrt(2)).
gamma_lattice = 0.5 * broken_sum / (np.sqrt(3) / 2)
ratio_full = cutoff_ratio(broken_sum)
ratio_near = cutoff_ratio(3.0)
assert abs(surface_energy(2 * pi**2, ratio_full) / gamma_lattice - 1) < 1e-10


# Hamaker constant from the sum over thermal imaginary frequencies.
def hamaker_sum(n, eps_static):
    m = np.arange(1, 20001)
    xi = 2 * pi * kT * m / hbar
    eps = 1 + (n**2 - 1) / (1 + (xi / omega_e)**2)
    d2 = ((eps - 1) / (eps + 1))**2
    dynamic = sum(np.sum(d2**k) / k**3 for k in range(1, 31))
    k = np.arange(1, 20001)
    d2_static = ((eps_static - 1) / (eps_static + 1))**2
    static = 0.5 * np.sum(d2_static**k / k**3)
    return 1.5 * kT * (dynamic + static), 1.5 * kT * static


def hamaker_closed(n, eps_static):
    static = 0.75 * kT * ((eps_static - 1) / (eps_static + 1))**2
    return static + (3 * h * nu_e * (n**2 - 1)**2
                     / (16 * np.sqrt(2) * (n**2 + 1)**1.5))


def hamaker_modes(n):
    """Free energy of the real gap modes, integrated over wave vector."""
    def free_energy(freq2):
        y = hbar * omega_e * np.sqrt(freq2) / (2 * kT)
        return kT * (y + np.log1p(-np.exp(-2 * y)))

    def integrand(u):
        mid, split = (n**2 + 1) / 2, (n**2 - 1) / 2 * np.exp(-u)
        return u / (2 * pi) * (free_energy(mid + split)
                               + free_energy(mid - split)
                               - 2 * free_energy(mid)) / kT
    return -12 * pi * kT * quad(integrand, 0, 15, epsabs=1e-10)[0]


A_alkane, static_alkane = hamaker_sum(n_alkane, n_alkane**2)
A_water, static_water = hamaker_sum(n_water, eps_water)
A_modes = hamaker_modes(n_alkane)
assert abs(A_modes / A_alkane - 1) < 1e-3
# The closed form keeps only the leading power and replaces a sum by an
# integral, which costs a few per cent at most.
closed_alkane = hamaker_closed(n_alkane, n_alkane**2)
closed_water = hamaker_closed(n_water, eps_water)
assert abs(closed_alkane / A_alkane - 1) < 0.03
assert abs(closed_water / A_water - 1) < 0.03
assert abs(A_alkane / A_given - 1) < 0.05
assert A_water < A_alkane

# Even infinite static permittivity gives only a bounded extra attraction.
static_limit = 0.75 * zeta(3) * kT
A_polar_limit, static_numeric = hamaker_sum(n_water, 1e12)
assert abs(static_numeric / static_limit - 1) < 1e-6
gamma_water = surface_energy(A_water, D0)
gamma_polar_limit = surface_energy(A_polar_limit, D0)
assert gamma_polar_limit < 0.5 * gamma_water_rough

# Particle diameters from rough densities (g/cm^3) and molar masses (g/mol).
density_alkane, density_water = 0.73, 1.00
mass_C, mass_H, mass_O = 12.011, 1.008, 15.999
volume_unit = (10 * mass_C + 22 * mass_H) / density_alkane / 10 / NA * 1e-6
volume_water = (2 * mass_H + mass_O) / density_water / NA * 1e-6
diameter_unit = (np.sqrt(2) * volume_unit)**(1 / 3)
diameter_water = (np.sqrt(2) * volume_water)**(1 / 3)
alkane_near = surface_energy(A_given, ratio_near * diameter_unit)
alkane_full = surface_energy(A_given, ratio_full * diameter_unit)
water_near = surface_energy(A_water, ratio_near * diameter_water)
water_full = surface_energy(A_water, ratio_full * diameter_water)
assert water_full < gamma_water_rough
assert water_full < alkane_full and water_near < alkane_near
cutoff_needed = np.sqrt(A_water / (24 * pi * gamma_water_rough))

# Contact energies with and without electron correlation. The double-zeta
# basis is not converged: larger sets bind both pairs more strongly in MP2.
basis = {"C": "aug-cc-pvdz", "O": "aug-cc-pvdz", "H": "cc-pvdz"}


def energies(real, ghosts=()):
    atoms = list(real) + [("ghost-" + a, r) for a, r in ghosts]
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    correlation = mp.MP2(mf).kernel()[0]
    return np.array([mf.e_tot, mf.e_tot + correlation]), mol.nao_nr()


def interaction(first, second, equivalent=False):
    pair, size = energies(first + second)
    one, size_one = energies(first, second)
    assert size == size_one
    two = one if equivalent else energies(second, first)[0]
    hartree_meV = const.value("Hartree energy in eV") * 1e3
    return (pair - one - two) * hartree_meV


OH, angle, OO = 0.96, np.radians(104.5), 2.91
tilt = np.radians(55.0)
donor = [("O", (0.0, 0.0, 0.0)), ("H", (OH, 0.0, 0.0)),
         ("H", (OH * np.cos(angle), 0.0, OH * np.sin(angle)))]
along, across = OH * np.cos(angle / 2), OH * np.sin(angle / 2)
acceptor = [("O", (OO, 0.0, 0.0))]
for sign in (1, -1):
    acceptor.append(("H", (OO + along * np.cos(tilt), sign * across,
                           -along * np.sin(tilt))))
CH, CC = 1.09, 3.70
methane = [("C", (0.0, 0.0, -CC / 2)), ("H", (0.0, 0.0, -CC / 2 - CH))]
for k in range(3):
    phi = 2 * pi * k / 3
    rad = CH * np.sqrt(8) / 3
    methane.append(("H", (rad * np.cos(phi), rad * np.sin(phi),
                          -CC / 2 + CH / 3)))
partner = [(a, tuple(-c for c in r)) for a, r in methane]
water_hf, water_mp2 = interaction(donor, acceptor)
methane_hf, methane_mp2 = interaction(methane, partner, equivalent=True)
assert water_mp2 < 0 and water_hf / water_mp2 > 0.6
assert methane_hf > 0 and methane_mp2 < 0

missing = gamma_water_rough - gamma_water
area_water = volume_water**(2 / 3)
missing_meV = missing * area_water / const.e * 1e3
assert 0 < missing_meV < abs(water_mp2)

# Sizes of neglected effects.
far_gap = 5e-9
far_fraction = (D0 / far_gap)**2
expansion, warming = 1.0e-3, 40.0
density_factor = 1 / (1 + expansion * warming)
gamma_warm = gamma_alkane * density_factor**2
gamma_up = surface_energy(A_given, 1.1 * D0)
gamma_down = surface_energy(A_given, 0.9 * D0)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


mJ, nm, zJ10 = 1e3, 1e9, 1e20
show("Given Hamaker constant", A_given * zJ10, "1e-20 J")
show("Given cutoff", D0 * nm, "nm", 3)
show("Alkane surface energy", gamma_alkane * mJ, "mJ/m2")
show("Alkane work of cohesion", 2 * gamma_alkane * mJ, "mJ/m2")
show("Rough measured alkane", gamma_alkane_rough * mJ, "mJ/m2", 0)
show("Alkane, cutoff 10% larger", gamma_up * mJ, "mJ/m2")
show("Alkane, cutoff 10% smaller", gamma_down * mJ, "mJ/m2")
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", kT * zJ10, "1e-20 J", 3)
show("Index alkane (rough)", n_alkane, "(none)")
show("Index water (rough)", n_water, "(none)")
show("Permittivity water (rough)", eps_water, "(none)", 0)
show("Absorption frequency (rough)", nu_e / 1e15, "1e15 Hz", 1)
show("A alkane, frequency sum", A_alkane * zJ10, "1e-20 J")
show("A alkane, gap modes", A_modes * zJ10, "1e-20 J")
show("A alkane, closed form", closed_alkane * zJ10, "1e-20 J")
show("A water, frequency sum", A_water * zJ10, "1e-20 J")
show("A water, closed form", closed_water * zJ10, "1e-20 J")
show("Static part alkane", static_alkane * zJ10, "1e-20 J", 3)
show("Static part water", static_water * zJ10, "1e-20 J", 3)
show("Upper limit of static part", static_limit * zJ10, "1e-20 J", 3)
show("Water surface energy", gamma_water * mJ, "mJ/m2")
show("Water, infinite permittivity", gamma_polar_limit * mJ, "mJ/m2")
show("Rough measured water", gamma_water_rough * mJ, "mJ/m2", 0)
show("Water estimate/measured", gamma_water / gamma_water_rough, "(none)")
show("Water/alkane estimated", gamma_water / gamma_alkane, "(none)")
show("Water/alkane measured", gamma_water_rough / gamma_alkane_rough,
     "(none)", 1)
show("Cutoff needed for water", cutoff_needed * nm, "nm", 3)
show("Broken-pair sum S", broken_sum, "(none)", 3)
show("D0/diameter, neighbours only", ratio_near, "(none)", 3)
show("D0/diameter, full sum", ratio_full, "(none)", 3)
show("Density alkane (rough)", density_alkane, "g/cm3")
show("Density water (rough)", density_water, "g/cm3")
show("Diameter of CH2 unit, close-packed", diameter_unit * nm, "nm", 3)
show("Diameter of water, close-packed", diameter_water * nm, "nm", 3)
show("Alkane, neighbours only", alkane_near * mJ, "mJ/m2", 1)
show("Alkane, full lattice sum", alkane_full * mJ, "mJ/m2", 1)
show("Water, neighbours only", water_near * mJ, "mJ/m2", 1)
show("Water, full lattice sum", water_full * mJ, "mJ/m2", 1)
show("O-O distance in water pair", OO / 10, "nm", 3)
show("C-C distance in methane pair", CC / 10, "nm", 3)
show("Water pair, Hartree-Fock", water_hf, "meV", 1)
show("Water pair, MP2", water_mp2, "meV", 1)
show("Water pair, HF/MP2", water_hf / water_mp2, "(none)")
show("Methane pair, Hartree-Fock", methane_hf, "meV", 1)
show("Methane pair, MP2", methane_mp2, "meV", 1)
show("Missing water surface energy", missing * mJ, "mJ/m2", 1)
show("Area per water molecule", area_water * nm**2, "nm2", 4)
show("Missing per surface molecule", missing_meV, "meV", 1)
show("Missing/one hydrogen bond", missing_meV / abs(water_mp2), "(none)")
show("Work done beyond 5 nm", far_fraction * 100, "%", 3)
show("Thermal expansion (rough)", expansion * 1e3, "1e-3/K", 1)
show("Warming considered", warming, "K", 0)
show("Alkane after warming, fixed cutoff", gamma_warm * mJ, "mJ/m2")
print("verified")
```

Running it gives:

```
Given Hamaker constant: 5.00 1e-20 J
Given cutoff: 0.165 nm
Alkane surface energy: 24.36 mJ/m2
Alkane work of cohesion: 48.72 mJ/m2
Rough measured alkane: 24 mJ/m2
Alkane, cutoff 10% larger: 20.13 mJ/m2
Alkane, cutoff 10% smaller: 30.07 mJ/m2
Temperature: 293 K
Thermal energy kT: 0.405 1e-20 J
Index alkane (rough): 1.41 (none)
Index water (rough): 1.33 (none)
Permittivity water (rough): 80 (none)
Absorption frequency (rough): 3.0 1e15 Hz
A alkane, frequency sum: 5.03 1e-20 J
A alkane, gap modes: 5.03 1e-20 J
A alkane, closed form: 5.01 1e-20 J
A water, frequency sum: 3.72 1e-20 J
A water, closed form: 3.67 1e-20 J
Static part alkane: 0.034 1e-20 J
Static part water: 0.341 1e-20 J
Upper limit of static part: 0.365 1e-20 J
Water surface energy: 18.12 mJ/m2
Water, infinite permittivity: 18.24 mJ/m2
Rough measured water: 72 mJ/m2
Water estimate/measured: 0.25 (none)
Water/alkane estimated: 0.74 (none)
Water/alkane measured: 3.0 (none)
Cutoff needed for water: 0.083 nm
Broken-pair sum S: 4.527 (none)
D0/diameter, neighbours only: 0.389 (none)
D0/diameter, full sum: 0.316 (none)
Density alkane (rough): 0.73 g/cm3
Density water (rough): 1.00 g/cm3
Diameter of CH2 unit, close-packed: 0.358 nm
Diameter of water, close-packed: 0.348 nm
Alkane, neighbours only: 34.3 mJ/m2
Alkane, full lattice sum: 51.7 mJ/m2
Water, neighbours only: 26.9 mJ/m2
Water, full lattice sum: 40.6 mJ/m2
O-O distance in water pair: 0.291 nm
C-C distance in methane pair: 0.370 nm
Water pair, Hartree-Fock: -154.9 meV
Water pair, MP2: -187.7 meV
Water pair, HF/MP2: 0.83 (none)
Methane pair, Hartree-Fock: 17.1 meV
Methane pair, MP2: -11.8 meV
Missing water surface energy: 53.9 mJ/m2
Area per water molecule: 0.0964 nm2
Missing per surface molecule: 32.4 meV
Missing/one hydrogen bond: 0.17 (none)
Work done beyond 5 nm: 0.109 %
Thermal expansion (rough): 1.0 1e-3/K
Warming considered: 40 K
Alkane after warming, fixed cutoff: 22.52 mJ/m2
verified
```
